# Isotope Exchange on Refilled Interface Bonds Relaxes at the Dissociation Rate: test program

```python
"""Isotope exchange on passivated Si bonds at a Si/SiO2 interface.

Result under test: bonds holding H or D break at rates k_H and k_D and are
refilled at once, with D at probability p. The D fraction f relaxes at
    L = p*k_H + (1-p)*k_D   towards   p*k_H/L,
so for k_H = k_D = k it relaxes at k towards p, for every p.
Also tested: finite refill rate r, capture preference, spread of bond
energies, isotope ratio of breaking rates, attack by freed atoms, dilution.
Stochastic tests use a fixed seed and tolerances of at least five standard
errors.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
n_bonds = 200000
mc_tol = 5 * np.sqrt(0.25 / n_bonds)
kB_eV = const.k / const.e


def fraction(t, k_H, k_D, p, f0):
    rate = p * k_H + (1 - p) * k_D
    end = p * k_H / rate
    return end + (f0 - end) * np.exp(-rate * t)


def simulate(t_end, k_H, k_D, p, f0):
    """Follow single bonds through random breaks and immediate refills."""
    is_D = rng.random(n_bonds) < f0
    clock = np.zeros(n_bonds)
    active = np.arange(n_bonds)
    while active.size:
        rates = np.where(is_D[active], k_D, k_H)
        clock[active] += rng.exponential(1 / rates)
        active = active[clock[active] < t_end]
        is_D[active] = rng.random(active.size) < p
    return is_D.mean()


# Immediate refill: equal and unequal rates, several mixtures and starts
for k_H, k_D, p, f0 in [(1, 1, 0.2, 1.0), (1, 1, 0.5, 0.0),
                        (2, 0.5, 0.3, 0.8), (0.4, 1.5, 0.7, 0.1)]:
    for t in (0.4, 1.3):
        assert abs(simulate(t, k_H, k_D, p, f0)
                   - fraction(t, k_H, k_D, p, f0)) < mc_tol


def generator(k_H, k_D, p, r):
    """Master equation for the populations (D, H, broken)."""
    return np.array([[-k_D, 0, r * p],
                     [0, -k_H, r * (1 - p)],
                     [k_D, k_H, -r]], float)


# Finite refill, equal rates: isotope imbalance decays at k for every r
for r in (0.3, 3.0, 50.0):
    for t in (0.2, 1.0, 2.5):
        p = 0.7
        D, H, broken = expm(generator(1, 1, p, r) * t) @ [0, 1, 0]
        assert abs((1 - p) * D - p * H + p * np.exp(-t)) < 1e-10
        S = r / (1 + r) + np.exp(-(1 + r) * t) / (1 + r)
        assert abs(D + H - S) < 1e-10
        assert abs(D / (D + H) - p * (1 - np.exp(-t) / S)) < 1e-10

# Finite refill, unequal rates: error of the first correction falls as 1/r^2
errors = []
for r in (100.0, 1000.0):
    decay = np.sort(-np.linalg.eigvals(generator(2, 0.5, 0.3, r)).real)
    approx = 0.3 * 2 + 0.7 * 0.5 - 0.3 * 0.7 * 1.5**2 / r
    errors.append(abs(decay[1] - approx))
assert 80 < errors[0] / errors[1] < 120

# Example parameters (illustrative; nu and E_break are not a fitted pair,
# so the times in hours are not estimates for a real interface)
T = 823.0
kT = kB_eV * T
nu, E_break, sigma = 1e12, 2.8, 0.08
c0, E_fill, n_mol = 1e-7, 1.5, 5e18
p = 0.9
k = nu * np.exp(-E_break / kT)
c_fill = c0 * np.exp(-E_fill / kT)
r = c_fill * n_mol
hour = 3600.0
print(f"temperature: {T:.0f} K, kT = {kT:.5f} eV")
print(f"break prefactor {nu:.1e} 1/s, energy {E_break:.2f} eV")
print(f"refill prefactor {c0:.1e} cm3/s, energy {E_fill:.2f} eV")
print(f"molecules in oxide: {n_mol:.1e} cm^-3")
print(f"D fraction of attached atoms p: {p:.2f}, start f0: 0")
print(f"dissociation rate k: {k:.3e} 1/s")
print(f"exchange time 1/k: {1/k:.4e} s = {1/k/hour:.2f} h")
print(f"half-exchange time ln2/k: {np.log(2)/k/hour:.2f} h")
print(f"90% exchange time ln10/k: {np.log(10)/k/hour:.2f} h")
print("D fraction: k*t, time (h), formula, simulation")
for kt in (0.5, 1.0, 2.0, 3.0):
    formula = fraction(kt / k, k, k, p, 0)
    sampled = simulate(kt / k, k, k, p, 0)
    assert abs(formula - sampled) < mc_tol
    print(f"  {kt:.1f}  {kt/k/hour:7.2f}  {formula:.4f}  {sampled:.4f}")
print(f"H-to-D conversion rate p*k: {p*k:.3e} 1/s")
print(f"D-to-H conversion rate (1-p)*k: {(1-p)*k:.3e} 1/s")

# Finite refill rate in the example
k_weak = nu * np.exp(-(E_break - 2 * sigma) / kT)
print(f"refill coefficient: {c_fill:.3e} cm3/s")
print(f"refill rate r: {r:.3e} 1/s, 1/r = {1/r/60:.1f} min")
print(f"steady broken fraction k/(k+r): {k/(k+r):.4f}")
print(f"same, bonds 2 sigma weaker: {k_weak/(k_weak+r):.3f}")

# Spread of bond energies: average over a Gaussian
s = sigma / kT
z = np.linspace(-8, 8, 4001)
weight = np.exp(-z**2 / 2)
weight /= weight.sum()


def exchanged(kt):
    return np.sum(weight * -np.expm1(-kt * np.exp(s * z)))


# finite step 1e-4 leaves a relative slope error of a few 1e-4
assert abs(exchanged(1e-4) / 1e-4 / np.exp(s**2 / 2) - 1) < 2e-3
half = brentq(lambda x: exchanged(x) - 0.5, 1e-3, 100)
ninety = brentq(lambda x: exchanged(x) - 0.9, 1e-3, 1000)
assert ninety > np.log(10)
print(f"energy spread sigma: {sigma:.2f} eV, sigma/kT = {s:.3f}")
print(f"initial rate with spread / k: {np.exp(s**2/2):.3f}")
print(f"half-exchange time with spread: {half/k/hour:.2f} h")
print(f"90% exchange time with spread: {ninety/k/hour:.2f} h")

# Isotope ratio of breaking rates: harmonic bond, loose transition state
m_H = const.m_p + const.m_e
m_D = const.physical_constants["deuteron mass"][0] + const.m_e
modes = np.array([2100.0, 630.0, 630.0])  # stretch and two bends, 1/cm


def rate_ratio(temp):
    u_H = const.h * const.c * 100 * modes / (const.k * temp)
    u_D = u_H * np.sqrt(m_H / m_D)
    return m_H / m_D * np.prod(np.sinh(u_H / 2) / np.sinh(u_D / 2))


levels = np.arange(400) + 0.5
u = const.h * const.c * 100 * modes / (const.k * T)
Z_H = np.prod([np.exp(-x * levels).sum() for x in u])
Z_D = np.prod([np.exp(-x * np.sqrt(m_H / m_D) * levels).sum() for x in u])
ratio = rate_ratio(T)
assert abs(m_H / m_D * Z_D / Z_H / ratio - 1) < 1e-10
assert abs(rate_ratio(1e6) / np.sqrt(m_D / m_H) - 1) < 1e-4
L = p * k + (1 - p) * k / ratio
end = p * k / L
assert abs(simulate(1 / k, k, k / ratio, p, 0)
           - fraction(1 / k, k, k / ratio, p, 0)) < mc_tol
print(f"Si-H modes: {modes[0]:.0f}, {modes[1]:.0f} (twice) 1/cm")
print(f"k_H/k_D estimate: {ratio:.3f}")
print(f"classical limit of k_H/k_D: {np.sqrt(m_D/m_H):.3f}")
print(f"relaxation rate / k_H with this ratio: {L/k:.4f}")
print(f"final D fraction with this ratio: {end:.4f}")

# Capture preference: first arrival of two competing random clocks
x_gas, preference = 0.9, np.sqrt(m_D / m_H)
p_capture = x_gas / (x_gas + (1 - x_gas) * preference)
first_D = (rng.exponential(1 / x_gas, n_bonds)
           < rng.exponential(1 / ((1 - x_gas) * preference), n_bonds))
assert abs(first_D.mean() - p_capture) < mc_tol
print(f"gas D fraction {x_gas:.2f}, c_H/c_D = {preference:.3f}")
print(f"attached D fraction p then: {p_capture:.4f}")

# Freed atoms: a thermal break and its refill free two atoms in all;
# a break by attack consumes the atom and its refill frees one new atom
attack = 0.1
free = np.full(n_bonds, 2)
breaks = np.ones(n_bonds)
while free.any():
    free = rng.binomial(free, attack)
    breaks += free
gain = (1 + attack) / (1 - attack)
assert abs(breaks.mean() - gain) < 5 * breaks.std() / np.sqrt(n_bonds)
print(f"attack probability per freed atom: {attack:.2f}")
print(f"total breaking rate / k: {gain:.4f}")

# Dilution by released H in a thin oxide film fed from one edge
bonds, d_nm, w_um, D_m = 1e12, 5.0, 1.0, 1e-6
d, w = d_nm * 1e-7, w_um * 1e-4
release = bonds * k * np.exp(s**2 / 2)
excess = release * w**2 / (2 * D_m * d)
nodes = 200
lap = (np.diag(np.full(nodes, -2.0)) + np.diag(np.ones(nodes - 1), 1)
       + np.diag(np.ones(nodes - 1), -1))
lap[-1, -2] = 2.0  # closed far end
source = -release / (D_m * d) * (w / nodes)**2 * np.ones(nodes)
profile = np.linalg.solve(lap, source)
assert abs(profile[-1] / excess - 1) < 1e-8
print(f"bond density: {bonds:.1e} cm^-2, oxide {d_nm:.0f} nm")
print(f"feed length {w_um:.0f} um, diffusivity {D_m:.1e} cm2/s")
print(f"largest excess of released H: {excess:.2e} cm^-3")
print(f"same / atoms of the mixture: {excess/(2*n_mol):.1e}")

# Temperature error
k_hot = nu * np.exp(-E_break / (kB_eV * (T + 5)))
print(f"k(T + 5 K)/k(T): {k_hot/k:.3f}")
print("OK")
```

It prints:

```
temperature: 823 K, kT = 0.07092 eV
break prefactor 1.0e+12 1/s, energy 2.80 eV
refill prefactor 1.0e-07 cm3/s, energy 1.50 eV
molecules in oxide: 5.0e+18 cm^-3
D fraction of attached atoms p: 0.90, start f0: 0
dissociation rate k: 7.141e-06 1/s
exchange time 1/k: 1.4005e+05 s = 38.90 h
half-exchange time ln2/k: 26.96 h
90% exchange time ln10/k: 89.57 h
D fraction: k*t, time (h), formula, simulation
  0.5    19.45  0.3541  0.3548
  1.0    38.90  0.5689  0.5690
  2.0    77.80  0.7782  0.7793
  3.0   116.70  0.8552  0.8559
H-to-D conversion rate p*k: 6.426e-06 1/s
D-to-H conversion rate (1-p)*k: 7.141e-07 1/s
refill coefficient: 6.524e-17 cm3/s
refill rate r: 3.262e+02 1/s, 1/r = 0.0 min
steady broken fraction k/(k+r): 0.0000
same, bonds 2 sigma weaker: 0.000
energy spread sigma: 0.08 eV, sigma/kT = 1.128
initial rate with spread / k: 1.889
half-exchange time with spread: 24.47 h
90% exchange time with spread: 172.58 h
Si-H modes: 2100, 630 (twice) 1/cm
k_H/k_D estimate: 1.894
classical limit of k_H/k_D: 1.414
relaxation rate / k_H with this ratio: 0.9528
final D fraction with this ratio: 0.9446
gas D fraction 0.90, c_H/c_D = 1.414
attached D fraction p then: 0.8642
attack probability per freed atom: 0.10
total breaking rate / k: 1.2222
bond density: 1.0e+12 cm^-2, oxide 5 nm
feed length 1 um, diffusivity 1.0e-06 cm2/s
largest excess of released H: 1.35e+11 cm^-3
same / atoms of the mixture: 1.3e-08
k(T + 5 K)/k(T): 1.269
OK
```
